# Stray field in an infinite square array of perpendicular magnetic bits: a program that tests the result

```python
"""
Stray field in an infinite square array of aligned perpendicular bits.
Result under test: B_z = -(mu0 m / 4 pi a^3) S, S = sum' (i^2+j^2)^(-3/2) = 9.03,
with the eight nearest neighbours supplying (4+sqrt2)/S, about 60 percent.
m: moment of a bit, a: pitch, S: dimensionless lattice sum without the origin.
Also tested: tail estimate and error bound, edge and corner sums, random data,
finite disc size, reference-layer field, and the barrier of a rigid moment.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar

root2 = np.sqrt(2.0)


def block_sum(power, half_width):
    """Sum of r^(-power) over |i|,|j| <= half_width without the origin."""
    n = np.arange(-half_width, half_width + 1, dtype=float)
    r_squared = n[:, None]**2 + n[None, :]**2
    r_squared[half_width, half_width] = np.inf
    return float(np.sum(r_squared**(-power / 2)))


# Field of one dipole from its scalar potential, evaluated in the plane z = 0
x, y, z = sp.symbols("x y z", real=True)
potential = z / (x**2 + y**2 + z**2)**sp.Rational(3, 2)
field = [-sp.diff(potential, v).subs(z, 0) for v in (x, y, z)]
assert sp.simplify(field[0]) == 0 and sp.simplify(field[1]) == 0
for px, py in ((1, 0), (1, 1), (2, 3)):
    value = float(field[2].subs({x: px, y: py}))
    assert abs(value + (px**2 + py**2)**-1.5) < 1e-12

# Integrals outside a square of half-width 1, in Cartesian coordinates
for power, formula in ((3, 4 * root2), (5, 10 * root2 / 9)):
    octant = dblquad(lambda v, u: (u*u + v*v)**(-power / 2),
                     1, np.inf, 0, lambda u: u)[0]
    assert abs(8 * octant - formula) < 1e-6

# Second directional derivative of r^-3 at r = 1, by finite differences
step = 1e-3
cosines = np.linspace(-1, 1, 201)
shifted = [(1 + 2*s*cosines + s*s)**-1.5 for s in (step, -step)]
second = (shifted[0] + shifted[1] - 2) / step**2
assert np.max(np.abs(second - (15*cosines**2 - 3))) < 1e-3
assert np.max(np.abs(second)) < 12.001


def corrected_sum(half_width):
    length = half_width + 0.5
    return (block_sum(3, half_width) + 4*root2/length
            - 5*root2/(12*length**3))


# Closed form by zeta functions against the explicit lattice sum
def closed_form(s):
    beta = (mp.zeta(s, 0.25) - mp.zeta(s, 0.75)) / mp.mpf(4)**s
    return float(4 * mp.zeta(s) * beta)


S = corrected_sum(1000)
assert abs(S - closed_form(1.5)) < 1e-9
S5 = block_sum(5, 300)
S6 = block_sum(6, 300)
assert abs(S5 - closed_form(2.5)) < 1e-6
assert abs(S6 - closed_form(3)) < 1e-8

# Error bound of the block-plus-integral estimate
def error_bound(half_width):
    q = half_width + 0.5 - root2
    return 2*np.pi*(1/(3*q**3) + root2/(4*q**4))


for half_width in (3, 5, 10, 20):
    estimate = block_sum(3, half_width) + 4*root2/(half_width + 0.5)
    assert abs(estimate - S) < error_bound(half_width)
block20 = block_sum(3, 20)
estimate20 = block20 + 4*root2/20.5
bound20 = error_bound(20)
assert 9.025 < estimate20 - bound20 and estimate20 + bound20 < 9.035

# Eight neighbours, and block sizes needed for 90 and 99 percent
eight = 4 + root2
assert abs(eight - block_sum(3, 1)) < 1e-12
assert 0.595 < eight / S < 0.605


def width_for(fraction):
    half_width = 1
    while block_sum(3, half_width) < fraction * S:
        half_width += 1
    return 2*half_width + 1


# Edge and corner bits: explicit half-plane and quadrant sums
zeta3 = float(mp.zeta(3))
edge, corner = S/2 + zeta3, S/4 + zeta3
size = 1000
n_all = np.arange(-size, size + 1, dtype=float)
n_pos = np.arange(0, size + 1, dtype=float)
for columns, origin, tail, formula in (
        (n_all, size, 2*root2, edge), (n_pos, 0, root2, corner)):
    r2 = n_pos[:, None]**2 + columns[None, :]**2
    r2[0, origin] = np.inf
    assert abs(np.sum(r2**-1.5) + tail/(size + 0.5) - formula) < 1e-5

# Random data: simulated spread against the root of the r^-6 sum
rms_factor = np.sqrt(S6)
n = np.arange(-10, 11, dtype=float)
r2 = (n[:, None]**2 + n[None, :]**2).ravel()
weights = r2[r2 > 0]**-1.5
signs = np.random.default_rng(7).choice([-1.0, 1.0], (6000, weights.size))
samples = signs @ weights
assert abs(np.std(samples) / rms_factor - 1) < 0.05
assert abs(np.mean(samples)) < 5 * rms_factor / np.sqrt(6000)


# Finite discs: kernel averaged over both thicknesses (lengths in pitches)
def thick_kernel(rho, t):
    return 2*(1/rho - 1/np.sqrt(rho**2 + t**2)) / t**2


average = dblquad(lambda u, v: (1 - 2*(u-v)**2)/(1 + (u-v)**2)**2.5,
                  0, 0.5, 0, 0.5)[0] / 0.25
assert abs(average - thick_kernel(1.0, 0.5)) < 1e-8


def disc_sums(radius, t, shells=6):
    """Lattice sum averaged over source and victim discs; also its first shell."""
    nodes, w = np.polynomial.legendre.leggauss(6)
    radii = radius*np.sqrt((nodes + 1)/2)
    angles = 2*np.pi*np.arange(16)/16
    px = np.outer(radii, np.cos(angles)).ravel()
    py = np.outer(radii, np.sin(angles)).ravel()
    pw = np.repeat(w/2, 16)/16
    dx, dy = px[:, None] - px, py[:, None] - py
    ww = np.outer(pw, pw)
    total, first = 0.0, 0.0
    for i in range(1, shells + 1):
        for j in range(i + 1):
            copies = 4 if j in (0, i) else 8
            rho = np.hypot(i + dx, j + dy)
            total += copies*np.sum(ww*thick_kernel(rho, t))
        if i == 1:
            first = total
    far = S - block_sum(3, shells)
    far += 2.25*(radius**2 - t**2/3)*(S5 - block_sum(5, shells))
    return total + far, first


small_total, _ = disc_sums(0.05, 0.025)
leading = 2.25*(0.05**2 - 0.025**2/3)*S5
assert abs((small_total - S)/leading - 1) < 0.02

# Worked example: rough typical values for CoFeB/MgO perpendicular junctions
diameter, thickness, pitch = 30e-9, 1.5e-9, 60e-9      # m
magnetisation = 1.0e6                                  # A/m
anisotropy_field = 0.400                               # T, effective
temperature, hot = 300.0, 358.15                       # K
stiffness = 15e-12                                     # J/m
spacer = 1.0e-9                                        # m
radius = diameter/2
moment = magnetisation*np.pi*radius**2*thickness
unit_field = const.mu_0*moment/(4*np.pi*pitch**3)
array_field = unit_field*S
disc_total, disc_first = disc_sums(radius/pitch, thickness/pitch)
disc_leading = 2.25*(radius**2 - thickness**2/3)/pitch**2*S5/S

# Barrier of a rigid moment in an opposing field, by direct maximisation
def reduced_barrier(b):
    return (1 - b)**2


for b in (array_field/anisotropy_field, 0.3):
    top = minimize_scalar(lambda th: -(np.sin(th)**2 + 2*b*np.cos(th)),
                          bounds=(0, np.pi), method="bounded",
                          options={"xatol": 1e-10})
    assert abs(-top.fun - 2*b - reduced_barrier(b)) < 1e-9

kT = const.k*temperature
barrier_zero = moment*anisotropy_field/2
delta_zero = barrier_zero/kT
delta_array = delta_zero*reduced_barrier(array_field/anisotropy_field)
delta_disc = delta_zero*reduced_barrier(
    unit_field*disc_total/anisotropy_field)
assert delta_disc < delta_array < delta_zero

# Field of an uncompensated reference layer at the centre of the free layer
distance = thickness + spacer
def end_term(h):
    return h/np.sqrt(radius**2 + h**2)


reference_field = const.mu_0*magnetisation/2*(
    end_term(distance + thickness/2) - end_term(distance - thickness/2))
R_nm, t_nm, s_nm = radius*1e9, thickness*1e9, distance*1e9
dipole_integral = dblquad(
    lambda rho, h: rho*(2*h*h - rho*rho)/(rho*rho + h*h)**2.5,
    s_nm - t_nm/2, s_nm + t_nm/2, 0, R_nm)[0]
direct_reference = const.mu_0*magnetisation/2*dipole_integral
assert abs(direct_reference/reference_field - 1) < 1e-5

# Domain-wall energy: minimise the energy of a wall profile over its width
def wall_energy(width):
    return quad(lambda u: (1/width**2 + 1)/np.cosh(u/width)**2,
                -20*width, 20*width, points=[0])[0]


best = minimize_scalar(wall_energy, bounds=(0.3, 3), method="bounded")
assert abs(best.fun - 4) < 1e-6 and abs(best.x - 1) < 1e-3
anisotropy = magnetisation*anisotropy_field/2
wall_barrier = 4*np.sqrt(stiffness*anisotropy)*diameter*thickness
assert wall_barrier > barrier_zero

print(f"Lattice sum S: {S:.6f}")
print(f"Closed form 4 zeta(3/2) beta(3/2): {closed_form(1.5):.6f}")
for half_width in (1, 2, 3):
    print(f"N={half_width}: block sum {block_sum(3, half_width):.5f}, "
          f"with corrected tail {corrected_sum(half_width):.5f}")
print(f"N=20: block sum {block20:.5f}, plus integral {estimate20:.5f}")
print(f"N=20: proven error bound {bound20:.5f}")
print(f"Four nearest: {4/S*100:.2f} % of S")
print(f"Eight nearest: sum {eight:.5f}, share {eight/S*100:.2f} %")
print(f"Share of 5 x 5 block: {block_sum(3, 2)/S*100:.2f} %")
print(f"Block width for 90 %: {width_for(0.90)} bits")
print(f"Block width for 99 %: {width_for(0.99)} bits")
print(f"zeta(3): {zeta3:.5f}")
print(f"Edge sum {edge:.4f}, corner sum {corner:.4f}")
print(f"Random-data rms factor: {rms_factor:.4f}")
print(f"Diameter {diameter*1e9:.1f} nm, thickness {thickness*1e9:.1f} nm")
print(f"Pitch: {pitch*1e9:.1f} nm")
print(f"Magnetisation: {magnetisation/1e6:.2f} MA/m")
print(f"Anisotropy field: {anisotropy_field*1e3:.0f} mT")
print(f"Temperature: {temperature:.0f} K")
print(f"Moment: {moment:.4e} A m^2")
print(f"One neighbour at one pitch: {-unit_field*1e3:.4f} mT")
print(f"Eight neighbours: {-unit_field*eight*1e3:.3f} mT")
print(f"Whole array: {-array_field*1e3:.3f} mT")
print(f"Edge bit {-unit_field*edge*1e3:.3f} mT, "
      f"corner bit {-unit_field*corner*1e3:.3f} mT")
print(f"Random data, rms: {unit_field*rms_factor*1e3:.3f} mT")
print(f"Array field / anisotropy field: "
      f"{array_field/anisotropy_field*100:.3f} %")
print(f"Barrier without stray field: {barrier_zero/const.e:.4f} eV")
print(f"Barrier / kT without stray field: {delta_zero:.2f}")
print(f"Barrier / kT with array field: {delta_array:.2f}")
print(f"Barrier loss: {delta_zero - delta_array:.3f} kT")
print(f"Retention shortened by factor: "
      f"{np.exp(delta_zero - delta_array):.2f}")
print(f"Disc-averaged lattice sum: {disc_total:.4f}")
print(f"Disc-size correction: {(disc_total/S - 1)*100:.2f} %, "
      f"leading term {disc_leading*100:.2f} %")
print(f"Array field with discs: {-unit_field*disc_total*1e3:.3f} mT")
print(f"Eight-neighbour share with discs: "
      f"{disc_first/disc_total*100:.2f} %")
print(f"Retention factor with discs: "
      f"{np.exp(delta_zero - delta_disc):.2f}")
print(f"Spacer to reference layer: {spacer*1e9:.1f} nm")
print(f"Uncompensated reference layer: {reference_field*1e3:+.2f} mT")
print(f"Imbalance equal to array field: "
      f"{array_field/reference_field*100:.2f} %")
print(f"Barrier / kT at {hot:.2f} K, no stray field: "
      f"{barrier_zero/(const.k*hot):.2f}")
print(f"Exchange stiffness: {stiffness*1e12:.0f} pJ/m")
print(f"Domain-wall barrier / kT at 300 K: {wall_barrier/kT:.2f}")
print("verified")
```

Running it gives:

```
Lattice sum S: 9.033622
Closed form 4 zeta(3/2) beta(3/2): 9.033622
N=1: block sum 5.41421, with corrected tail 9.01086
N=2: block sum 6.80653, with corrected tail 9.03156
N=3: block sum 7.43072, with corrected tail 9.03322
N=20: block sum 8.75775, plus integral 9.03369
N=20: proven error bound 0.00032
Four nearest: 44.28 % of S
Eight nearest: sum 5.41421, share 59.93 %
Share of 5 x 5 block: 75.35 %
Block width for 90 %: 13 bits
Block width for 99 %: 127 bits
zeta(3): 1.20206
Edge sum 5.7189, corner sum 3.4605
Random-data rms factor: 2.1585
Diameter 30.0 nm, thickness 1.5 nm
Pitch: 60.0 nm
Magnetisation: 1.00 MA/m
Anisotropy field: 400 mT
Temperature: 300 K
Moment: 1.0603e-18 A m^2
One neighbour at one pitch: -0.4909 mT
Eight neighbours: -2.658 mT
Whole array: -4.434 mT
Edge bit -2.807 mT, corner bit -1.699 mT
Random data, rms: 1.060 mT
Array field / anisotropy field: 1.109 %
Barrier without stray field: 1.3236 eV
Barrier / kT without stray field: 51.20
Barrier / kT with array field: 50.07
Barrier loss: 1.129 kT
Retention shortened by factor: 3.09
Disc-averaged lattice sum: 9.8682
Disc-size correction: 9.24 %, leading term 7.90 %
Array field with discs: -4.844 mT
Eight-neighbour share with discs: 62.76 %
Retention factor with discs: 3.43
Spacer to reference layer: 1.0 nm
Uncompensated reference layer: +60.24 mT
Imbalance equal to array field: 7.36 %
Barrier / kT at 358.15 K, no stray field: 42.88
Exchange stiffness: 15 pJ/m
Domain-wall barrier / kT at 300 K: 75.27
verified
```
